# Trap Conductance Peaks Under Gaussian Surface-Potential Fluctuations at a MOS Interface

**Q.** The parallel conductance of a MOS capacitor, divided by frequency, shows a peak that is read as a density of interface traps. Sometimes it is lower and broader than the theory of a uniform interface allows. You blame an uneven surface potential. Why should I not conclude that there are fewer traps?

**A.** Height alone cannot decide between the two, so we need the whole curve. Take an n-type semiconductor in depletion, with traps that exchange electrons with the conduction band and not with the valence band. A trap with occupancy $f$ obeys

$$\frac{df}{dt}=c\,n_s(1-f)-e f ,$$

where $n_s$ is the electron density at the surface, $c$ the capture coefficient and $e$ the emission rate. In equilibrium the two terms cancel, so $e=c n_s(1-f)/f$. Define the capture time $\tau=1/(c n_s)$. The sum of the rates is then

$$c n_s+e=\frac{c n_s}{f}=\frac{1}{f\tau}.$$

Let the surface potential oscillate as $\delta\psi\,e^{j\omega t}$ with $q\,\delta\psi\ll kT$. For nondegenerate electrons $\delta n_s/n_s=q\,\delta\psi/kT$. To first order,

$$j\omega\,\delta f=\frac{1-f}{\tau}\frac{q\,\delta\psi}{kT}-\frac{\delta f}{f\tau}
\;\Rightarrow\;
\delta f=\frac{q\,\delta\psi}{kT}\,\frac{f(1-f)}{1+j\omega\tau f}.$$

The electron charge taken up per unit $\delta\psi$ is the complex capacitance $q\,\delta f/\delta\psi$. The admittance is $Y=G+j\omega C$, so $Y/(j\omega)=C-jG/\omega$, and minus the imaginary part gives the loss of one trap:

$$\frac{G}{\omega}=\frac{q^2}{kT}f(1-f)\,\frac{\omega\tau f}{1+\omega^2\tau^2f^2}.$$

**Q.** That is one Debye peak. An interface has traps throughout the gap.

**A.** Let their density be $D$ per area and per eV, constant over the energies that matter, with constant $c$. The occupancy is the Fermi function, for which $f(1-f)\,dE/kT=-df$. Traps far below the Fermi level have $f=1$, those far above have $f=0$. Since $D$ is per eV, one factor $q$ converts the energy unit and $q^2$ becomes $q$. With $x=\omega\tau$,

$$\frac{G_p}{\omega}=qD\int_0^1\frac{xf}{1+x^2f^2}\,df=qD\,\frac{\ln(1+x^2)}{2x}.$$

The real part follows in the same way: $C=qD\int_0^1 df/(1+x^2f^2)=qD\arctan(x)/x$.

Setting the derivative of the loss to zero gives $2x^2/(1+x^2)=\ln(1+x^2)$. The numerical root is $x_0=1.980$, where $G_p/\omega=0.402\,qD$. This is the reference for a uniform interface.

**Q.** Now make the interface uneven. What is averaged, and may it be averaged at all?

**A.** Divide the area into patches wider than the depletion layer, each with its own steady potential. Let $v$ be the deviation from the mean in units of $kT/q$, Gaussian with standard deviation $\sigma$. A patch with positive $v$ has $e^{v}$ times more electrons, hence $\tau=\tau_0e^{-v}$, where $\tau_0$ belongs to the mean potential.

I also assume that all patches share the same oscillating potential $\delta\psi$. Their semiconductor-side currents then add in proportion to area. This is an approximation, because each patch has its own capacitive divider with the oxide; its cost appears in the example below.

Write $u=\ln\omega\tau_0$ and $g=\langle G_p\rangle/(\omega qD)$. Since $\ln\omega\tau=u-v$,

$$g_\sigma(u)=\int_{-\infty}^{\infty}\frac{e^{-v^2/2\sigma^2}}{\sqrt{2\pi}\,\sigma}\,g_0(u-v)\,dv,\qquad g_0(u)=\frac{\ln(1+e^{2u})}{2e^{u}}.$$

On a logarithmic frequency axis the fluctuations convolve the uniform curve with a Gaussian.

**Q.** A convolution is easy to write. Does it tell me anything without a computer?

**A.** Yes, because $g_0$ is itself a convolution. In the integral over $f$ put $f=e^{-t}$, so that $df=-e^{-t}dt$. The integrand is $1/[xf+1/(xf)]$ with $xf=e^{u-t}$, which is $\tfrac12\,\mathrm{sech}(u-t)$. Therefore

$$g_0(u)=\int_0^\infty e^{-t}\,\tfrac12\,\mathrm{sech}(u-t)\,dt .$$

The sech is the Debye response of a single trap, and the exponential is the spread of relaxation times $f\tau$ among traps of different occupancy. Fluctuations add a third, Gaussian factor.

The transform $M(p)=\int e^{pu}g_\sigma\,du$ of a convolution is a product. The exponential gives $1/(1-p)$ and the Gaussian $e^{\sigma^2p^2/2}$. For the sech let $I=\int e^{pw}\,\mathrm{sech}\,w\,dw$ with $|p|<1$, and integrate around the strip $0<\mathrm{Im}\,w<\pi$. On the upper edge $\mathrm{sech}$ changes sign and the direction is reversed, so that edge contributes $e^{i\pi p}I$. The pole at $i\pi/2$ has residue $e^{i\pi p/2}/i$. Hence $I(1+e^{i\pi p})=2\pi e^{i\pi p/2}$, or $I=\pi/\cos(\pi p/2)$. Altogether

$$M(p)=\frac{\pi}{2}\,\frac{e^{\sigma^2p^2/2}}{(1-p)\cos(\pi p/2)} .$$

**Q.** And what do I read from it?

**A.** First, $M(0)=\pi/2$: the area under $g_\sigma$ against $\ln\omega$ does not depend on $\sigma$. The peak falls because the loss is spread over more frequencies, and no trap has disappeared. Fewer traps would reduce the area. This rule needs a constant $D$ and the whole curve; in the device example below, the range from 100 Hz to 1 MHz holds about 90% of the area.

Next expand the logarithm, using $-\ln(1-p)=p+\tfrac{p^2}{2}+\tfrac{p^3}{3}+\tfrac{p^4}{4}+\dots$ and $-\ln\cos y=\tfrac{y^2}{2}+\tfrac{y^4}{12}+\dots$ with $y=\pi p/2$:

$$\ln\frac{M}{\pi/2}=p+\frac{p^2}{2}\Big(\sigma^2+1+\frac{\pi^2}{4}\Big)+\frac{p^3}{3}+p^4\Big(\frac14+\frac{\pi^4}{192}\Big)+\dots$$

The coefficient of $p^n/n!$ is the $n$th cumulant of the curve, normalized to unit area. The mean of $u$ is 1 and the variance is

$$V=\sigma^2+1+\frac{\pi^2}{4}=\sigma^2+3.467 .$$

Within this model that is an exact broadening law. The three terms come from the potential, the occupancies and the Debye response. The next cumulants are $\kappa_3=2$ and $\kappa_4=6+\pi^4/8=18.18$; neither contains $\sigma$.

**Q.** A fixed area and a larger variance do not prove a lower peak. The curve could grow tails, or split in two.

**A.** It cannot split. A positive function $K$ is log-concave when

$$K(u_1-w_1)K(u_2-w_2)\ge K(u_1-w_2)K(u_2-w_1)\quad\text{for }u_1<u_2,\;w_1<w_2,$$

that is, when a $2\times2$ determinant is nonnegative. The condition extends to the one-sided exponential, which is zero for $t<0$. For $h(u-w)=\int K(u-r)L(r-w)\,dr$, the determinant of $h$ equals the integral over $r_1<r_2$ of the product of the determinants of $K$ and $L$. Two log-concave functions therefore have a log-concave convolution. The Gaussian, the sech and the one-sided exponential are all log-concave, so $g_\sigma$ is too. It is analytic, positive and vanishes at both ends, so it has no plateau and a single maximum.

For the height, take $\sigma_2>\sigma_1$. Variances of Gaussians add, so $g_{\sigma_2}$ is $g_{\sigma_1}$ averaged with a further Gaussian of variance $\sigma_2^2-\sigma_1^2$. Such an average includes points below the maximum, so it is strictly smaller than the maximum. The peak thus falls whenever $\sigma$ grows. Moreover, the Gaussian weight never exceeds $1/(\sqrt{2\pi}\sigma)$ and the area of $g_0$ is $\pi/2$, which gives the upper bound $g_{\rm pk}<\sqrt{\pi/8}/\sigma$.

**Q.** How fast does it fall at first?

**A.** Expand $g_0(u-v)$ in $v$. Odd moments vanish and $\langle v^2\rangle=\sigma^2$, so $g_\sigma=g_0+\tfrac12\sigma^2g_0''+O(\sigma^4)$. The peak shifts by an amount of order $\sigma^2$, which alters its height at order $\sigma^4$.

For the curvature, put $w=u-t$ in the convolution, which gives $g_0=e^{-u}\int_{-\infty}^{u}e^{w}\tfrac12\mathrm{sech}\,w\,dw$. Differentiation yields

$$g_0'=\tfrac12\mathrm{sech}\,u-g_0,\qquad g_0''=-\tfrac12\mathrm{sech}\,u\,\tanh u-g_0'.$$

At the peak $g_0'=0$ and $g_0=\tfrac12\mathrm{sech}\,u_0$, so $g_0''/g_0=-\tanh u_0$. Since $\tanh u_0=(x_0^2-1)/(x_0^2+1)=0.594$,

$$\frac{g_{\rm pk}(\sigma)}{g_{\rm pk}(0)}=1-0.297\,\sigma^2+O(\sigma^4).$$

**Q.** At $\sigma=2$ this is negative. I need something for real interfaces.

**A.** Then use the opposite limit, large $V$. Set $p=ik$ and invert the transform, with $y=u-1$:

$$g_\sigma=\frac14\int e^{-iky-Vk^2/2}\Big[1+\frac{\kappa_3(ik)^3}{6}+\frac{\kappa_4(ik)^4}{24}+\dots\Big]dk .$$

Each factor $ik$ acts as $-d/dy$ on the Gaussian integral $\tfrac14\sqrt{2\pi/V}\,e^{-y^2/2V}$. With $z=y/\sqrt V$,

$$g_\sigma\simeq\sqrt{\frac{\pi}{8V}}\,e^{-z^2/2}\Big[1+\frac{\kappa_3(z^3-3z)}{6V^{3/2}}+\frac{\kappa_4(z^4-6z^2+3)}{24V^2}\Big].$$

Near the top the linear term is $-\kappa_3z/(2V^{3/2})$. Balanced against $-z^2/2$, it puts the maximum at $z=-\kappa_3/(2V^{3/2})$, or $y=-1/V$. The height gained by this shift is of order $V^{-3}$. Hence

$$g_{\rm pk}=\sqrt{\frac{\pi}{8V}}\Big[1+\frac{\kappa_4}{8V^2}+O(V^{-3})\Big],\qquad \ln\omega_p\tau_0=1-\frac1V+O(V^{-2}).$$

For the width, set the logarithm of the ratio to the peak equal to $-\ln2$. The odd term moves both half-height points the same way and cancels from their distance at this order. What remains is $z^2/2=\ln2+\kappa_4(z^4-6z^2)/(24V^2)$. Inserting $z^2=2\ln2$ in the small term and taking the root gives the full width at half maximum (FWHM) in $\ln\omega$:

$$W=2\sqrt{2V\ln2}\,\Big[1-\frac{(6-2\ln2)\,\kappa_4}{24V^2}+O(V^{-3})\Big].$$

**Q.** An expansion for large $V$ says nothing about its error at $\sigma=1$.

**A.** That has to be measured. I evaluated the convolution as a fine sum over $v$ and located maxima and half-heights numerically:

| $\sigma$ | $g_{\rm pk}$ | relative to uniform | $\omega_p\tau_0$ | FWHM (decades) |
|---|---|---|---|---|
| 0 | 0.402 | 1.00 | 1.98 | 1.46 |
| 1 | 0.326 | 0.81 | 2.22 | 1.88 |
| 2 | 0.237 | 0.59 | 2.43 | 2.66 |
| 3 | 0.180 | 0.45 | 2.54 | 3.55 |
| 4 | 0.143 | 0.35 | 2.60 | 4.48 |

In steps of 0.1 from $\sigma=0$ to 6, the largest error of the peak formula, relative to the numerical peak, is 1.4%, at $\sigma=1.1$. The width formula is less accurate: it is about 7% low at $\sigma=0$, 5% at $\sigma=1$, 1.7% at $\sigma=1.93$ and 0.4% at $\sigma=3$, so below $\sigma\approx2$ use numerical widths such as those in the table. The peak position moves towards $\omega_p\tau_0=e$, its limit for large $\sigma$.

**Q.** Show me a device.

**A.** Take an n-type 4H-SiC capacitor at 300 K with a 50 nm oxide and doping $10^{16}$ cm$^{-3}$. Let $D=3\times10^{11}$ cm$^{-2}$eV$^{-1}$, the capture cross-section $10^{-15}$ cm$^2$ and the potential spread 50 mV. The surface Fermi level lies 0.40 eV below the conduction band. These are rough values.

Three conduction valleys with masses 0.58, 0.31 and 0.33 give a band density of states of $1.83\times10^{19}$ cm$^{-3}$. With $kT/q=25.85$ mV, $n_s=1.83\times10^{19}\,e^{-0.40/0.02585}=3.5\times10^{12}$ cm$^{-3}$. The mean thermal speed, for the geometric mean mass, is $1.72\times10^7$ cm/s, so

$$\tau_0=\frac{1}{10^{-15}\times1.72\times10^{7}\times3.5\times10^{12}}\ \mathrm{s}=16.6\ \mu\mathrm{s}.$$

The spread is $\sigma=50/25.85=1.934$, hence $V=3.741+3.467=7.208$. The peak formula gives $0.2334\times1.044=0.244$; the numerical convolution gives 0.242. Since $qD=48.1$ nF/cm$^2$, the peak of $G_p/\omega$ is 11.6 nF/cm$^2$, against 19.3 for a uniform interface. It moves from 19.0 to 23.2 kHz and widens from 1.46 to 2.61 decades.

Dividing the peak by $0.402\,q$ would give $D=1.8\times10^{11}$ cm$^{-2}$eV$^{-1}$, 40% below the value put in. If the model holds, the width supplies $\sigma$, and $D$ follows from dividing by $q\,g_{\rm pk}(\sigma)$ instead.

**Q.** "If the model holds." Start with the shared oscillating potential.

**A.** Give each patch its own oxide and depletion capacitance, add the patches, and correct the total for the oxide as if it were uniform. Relative to the simple average, the peak rises by 3% and the width shrinks by 3%, but the peak frequency falls by a factor 0.60. Height and width survive here; a capture time taken from the peak frequency does not. The error grows with $D$. At $3\times10^{12}$ cm$^{-2}$eV$^{-1}$ the peak rises by 15%, the width shrinks by 16%, and the width gives $\sigma=1.4$ for a true 1.93, although $D$ taken from height and width together stays within 3%.

**Q.** And a constant $D$ in silicon carbide?

**A.** That is the assumption this material breaks, since its trap density rises towards the conduction band. Let $D$ grow by a factor $e$ per 0.10 eV, a rough choice, and keep its value at the mean Fermi level fixed. On a uniform interface the peak height changes by less than 1%. With the 50 mV spread it rises by 21%, and the peak frequency by a factor 4.0, relative to constant $D$ with the same spread.

Most of this can be traced. Patches with positive $v$ probe traps nearer the band, which adds a weight $e^{\beta v}$ with $\beta=25.85/100=0.2585$. Completing the square,

$$e^{\beta v}e^{-v^2/2\sigma^2}=e^{\beta^2\sigma^2/2}\,e^{-(v-\beta\sigma^2)^2/2\sigma^2}.$$

The height gains a factor $e^{0.125}=1.13$ and the frequency a factor $e^{0.967}=2.6$. The rest comes from averaging a uniform curve that the slope has already altered. Using $0.402\,q$ would now put $D$ at the mean Fermi level low by about 28% ($0.601\times1.206=0.725$), not 40%. The width method errs the other way: the slope also widens the curve, so the constant-$D$ curves give $\sigma=2.08$ instead of 1.93 and a $D$ about 26% too high. The area also depends on the spread now: it is $1.12\,\pi/2$ on a uniform interface and $1.27\,\pi/2$ with 50 mV. These figures keep the shared oscillating potential. With separate oxide and depletion capacitances for each patch, the same slope gives a peak 5% higher, a frequency 1.6 times higher and a $D$ about 11% too high, relative to the simple average with constant $D$.

**Q.** Could something other than potential fluctuations broaden the peak?

**A.** Traps inside the oxide can. Electrons reach them by tunnelling, and for a barrier of 3.1 eV (a band offset of 2.7 eV plus the 0.4 eV trap depth; the offset alone would lengthen the matching depths below by 7%) and an oxide mass of 0.42, $\ln\tau$ grows by $a=11.7$ per nm of depth. Traps spread evenly over a depth $L$ add a variance $(aL)^2/12$ to the curve. This equals our $\sigma^2$ at $L=\sigma\sqrt{12}/a=0.57$ nm. Equal variance is not equal FWHM, because the two distributions differ in shape; a uniform surface potential with traps over about 0.47 nm gives the same FWHM as our 50 mV spread. The FWHM at one temperature therefore does not identify the cause. For a smaller depth of 0.2 nm, with the total number of traps fixed, the peak falls by a further 3% and its frequency by a factor 0.31.

Temperature offers a partial test. If the spread stays at 50 mV, heating to 450 K reduces $\sigma$ to 1.29 and, for constant $D$, raises the peak from 0.60 to 0.74 of the uniform value. With the slope assumed above and the same $D$ at the mean Fermi level, the peak goes from 0.73 to 0.96 of $0.402\,qD$, and even a uniform interface changes, from 1.00 to 1.06. In this simple picture of tunnelling, $a$ contains no temperature, so that broadening would remain.

**Q.** What limits the bias range?

**A.** The mean surface must stay well inside depletion. Here the band bending is 206 mV, or $7.96\,kT/q$, which is 4.1 standard deviations from flat band; about $2\times10^{-5}$ of the area lies beyond it. Nearer to flat band that fraction grows and the depletion picture fails. The depletion layer is about 140 nm wide (139 nm for a relative permittivity of 9.7, 143 nm for 10.3), so fluctuations on a finer scale are partly smoothed by the semiconductor and need a different calculation.
